\section*{Dopants that are mostly neutral in the bulk charge up in depletion}

\section{One balance, two hole densities}

Consider a p-type semiconductor in which only 20\% of the acceptors are charged. An acceptor is negatively charged after it has emitted a hole, and neutral while it holds one. Let $f$ be the charged fraction, $e_p$ the rate at which a neutral acceptor emits its hole, and $c_p p$ the rate at which a charged acceptor captures one, where $p$ is the density of free holes. In a steady state the two flows balance:
\begin{equation}
e_p(1-f)=c_p\,p\,f .
\label{balance}
\end{equation}
In the neutral bulk $p=p_0$ and $f=0.2$, so $0.8\,e_p=0.2\,c_pp_0$, or $e_p=c_pp_0/4$.

Now hold the free-hole density at $p_0/100$ and wait. The emission rate per neutral acceptor has not changed, but capture is a hundred times rarer. Equation \eqref{balance} becomes
\begin{equation}
\frac{1-f}{4}=\frac{f}{100}
\quad\Longrightarrow\quad
f=\frac{1}{1.04}\approx 0.96 .
\end{equation}
The temperature, the acceptor level and the doping are the same as before, yet the charged fraction has risen from 20\% to 96\%. Incomplete ionization in the bulk is a balance maintained by the free holes. A depletion region is a place from which they have been removed.

\section{The counter-example: a contact on p-type SiC}

The inference to be tested is this: if the bulk supplies only $p_0$ holes, a depletion region can contain only the charge density $-qp_0$. Take a Schottky contact on aluminium-doped 4H-SiC at 300 K, with acceptor density $N_A=1.0\times10^{17}\ \mathrm{cm^{-3}}$ and compensating donor density $N_D=5\times10^{15}\ \mathrm{cm^{-3}}$. The donors are taken as fully charged. The acceptor level lies $E_A=0.20$ eV above the valence edge, the hole mass for the density of states is one free-electron mass, and the relative permittivity is 9.7. The barrier for holes is 1.5 eV and the reverse bias 20 V. These are rough values.

\subsection*{The bulk}

Let $\mu$ be the Fermi level measured from the valence edge. The charged acceptor has one state and contains one more electron than the neutral acceptor, which has four. The Gibbs weights are therefore $e^{(\mu-E_A)/kT}$ for the charged state and 1 for each neutral state, so
\begin{equation}
f=\frac{e^{(\mu-E_A)/kT}}{e^{(\mu-E_A)/kT}+4}
=\frac{1}{1+4e^{(E_A-\mu)/kT}} .
\end{equation}
For nondegenerate holes $p=N_ve^{-\mu/kT}$, where $N_v$ is the effective density of states. Replacing $e^{-\mu/kT}$ by $p/N_v$ gives
\begin{equation}
f=\frac{1}{1+p/p_1},\qquad
p_1=\frac{N_v}{4}\,e^{-E_A/kT}.
\label{occupation}
\end{equation}
Comparison with \eqref{balance} shows that $e_p=c_pp_1$. Here $N_v=2.51\times10^{19}\ \mathrm{cm^{-3}}$ and $p_1=2.74\times10^{15}\ \mathrm{cm^{-3}}$.

Neutrality requires $p_0+N_D=N_Ap_1/(p_1+p_0)$. Multiplying by $p_1+p_0$ and collecting powers of $p_0$,
\begin{equation}
p_0^2+(N_D+p_1)p_0-p_1(N_A-N_D)=0 .
\end{equation}
With densities in $\mathrm{cm^{-3}}$, the positive root is
\begin{equation}
p_0=\frac{-7.74\times10^{15}
+\sqrt{(7.74\times10^{15})^2+4(2.74\times10^{15})(9.5\times10^{16})}}{2}
\approx1.27\times10^{16}.
\end{equation}
The charged fraction is $f_0=(p_0+N_D)/N_A=17.7\%$.

\subsection*{The depletion region}

The Fermi level in the bulk is 0.196 eV above the valence edge. The total band bending is therefore $\psi_s=1.5-0.196+20=21.30$ V. Two candidate charge densities give two widths. To leading order each width is $\sqrt{2\varepsilon\psi_s/(qN)}$; small voltage offsets, derived below, are included in these values:
\begin{center}
\begin{tabular}{lcc}
 & charge from $p_0$ & charge from $N_A-N_D$\\
\hline
density ($\mathrm{cm^{-3}}$) & $1.27\times10^{16}$ & $9.5\times10^{16}$\\
width (nm) & 1339 & 490\\
field at contact (MV/cm) & 0.32 & 0.87
\end{tabular}
\end{center}

Equation \eqref{occupation} decides between them. In the edge of the region the holes are in equilibrium with the bulk, so $p=p_0e^{-\psi/V_T}$, where $V_T=kT/q=0.02585$ V and $\psi$ is the local band bending. The solution of Poisson's equation gives the following profile:
\begin{center}
\begin{tabular}{cccc}
$\psi/V_T$ & distance from contact (nm) & $p$ ($\mathrm{cm^{-3}}$) & $f$ (\%)\\
\hline
1 & 497 & $4.7\times10^{15}$ & 36.9\\
2 & 481 & $1.7\times10^{15}$ & 61.4\\
4 & 465 & $2.3\times10^{14}$ & 92.2\\
6 & 455 & $3.2\times10^{13}$ & 98.9\\
8 & 448 & $4.3\times10^{12}$ & 99.8
\end{tabular}
\end{center}
The charged fraction climbs from 50\% to 99\% within 32 nm. Averaged over the 490 nm width it is 98.4\%, although it is 17.7\% in the bulk. The steady width is 490 nm, and the estimate based on $p_0$ is too large by a factor of 2.73.

\section{General statement and proof}

Let the doping be uniform with $N_D<N_A$, the donors charged, the holes nondegenerate and free electrons negligible. Let the hole quasi-Fermi level be flat through the edge of the depletion region, and let $p\ll p_1$ hold deeper in. Suppose also that the acceptor emits holes much faster than electrons, and that the bias has been held for many emission times. Then nearly all acceptors are charged once the bands have bent by several $V_T$ more than $V_T\ln(p_0/p_1)$, whatever the value of $f_0$. The edge before that point can be long when freeze-out is strong and compensation weak, although the voltage across it is small. When $\psi_s$ is many $V_T$ and well above the offset found below, the width is set by $N_A-N_D$.

\subsection*{Charge state}

A charged acceptor can become neutral by capturing a hole or by emitting an electron to the conduction band, at rate $e_n$. Hence
\begin{equation}
\frac{df}{dt}=e_p(1-f)-(c_pp+e_n)f,
\qquad
f_{\rm steady}=\frac{e_p}{e_p+c_pp+e_n}.
\label{kinetics}
\end{equation}
With $e_n\ll e_p$ and $e_p=c_pp_1$ this is \eqref{occupation}, and it tends to 1 as $p/p_1\to0$. Define $r=p_0/p_1$. In the edge the neutral fraction is
\begin{equation}
1-f=\frac{re^{-\psi/V_T}}{1+re^{-\psi/V_T}}<re^{-\psi/V_T}.
\end{equation}
It equals 1\% when $re^{-\psi/V_T}=1/99$, that is, at $\psi=V_T\ln(99r)$. In the example $r=4.64$, which gives 0.16 V out of a total of 21.30 V. A larger $r$ moves this point only logarithmically.

\subsection*{Field and width}

Let $x$ run from the contact into the bulk, with $\psi$ the electrostatic potential relative to the bulk. Poisson's equation, with the negative acceptor charge written first, is
\begin{equation}
\frac{d^2\psi}{dx^2}=\frac{q}{\varepsilon}\left(N_Af-N_D-p\right).
\end{equation}
Multiply by $2\,d\psi/dx$. The left side becomes the derivative of $(d\psi/dx)^2=E^2$. Integrating from the bulk, where $E=0$ and $\psi=0$, and writing $u=\psi/V_T$,
\begin{equation}
E^2=\frac{2qV_T}{\varepsilon}\int_0^u
\left[\frac{N_A}{1+re^{-v}}-N_D-p_0e^{-v}\right]dv .
\end{equation}
The first term equals $N_Ae^v/(e^v+r)$, whose integral is
\begin{equation}
N_A\ln\frac{e^u+r}{1+r}
=N_A\left[u+\ln\frac{1+re^{-u}}{1+r}\right].
\end{equation}
The other two terms are elementary, so
\begin{equation}
E^2=\frac{2qV_T}{\varepsilon}\left\{
N_A\left[u+\ln\frac{1+re^{-u}}{1+r}\right]
-N_Du-p_0(1-e^{-u})\right\}.
\label{first}
\end{equation}
At the contact $u$ is large and the exponentials vanish. Since $1+r=1/f_0$, the brace becomes $(N_A-N_D)u-N_A\ln(1/f_0)-p_0$. Thus
\begin{equation}
E_s^2=\frac{2q(N_A-N_D)}{\varepsilon}(\psi_s-V_{\rm off}),
\qquad
V_{\rm off}=V_T\,\frac{N_A\ln(1/f_0)+p_0}{N_A-N_D}.
\end{equation}
By Gauss's law the charge per area has magnitude $Q=\varepsilon E_s$. Define the width by $Q=q(N_A-N_D)W$. Then
\begin{equation}
W=\frac{\varepsilon E_s}{q(N_A-N_D)}
=\sqrt{\frac{2\varepsilon(\psi_s-V_{\rm off})}{q(N_A-N_D)}} .
\label{width}
\end{equation}
This proves the statement about the width. The bulk ionization $f_0$ survives in the offset and, through the bulk Fermi level, weakly in $\psi_s$. In the example
\begin{equation}
V_{\rm off}=0.02585\times
\frac{10^{17}\times1.730+1.27\times10^{16}}{9.5\times10^{16}}
\approx0.051\ \mathrm{V}.
\end{equation}
With $\varepsilon=8.59\times10^{-13}$ F/cm, \eqref{width} gives
\begin{equation}
W=\sqrt{\frac{2(8.59\times10^{-13})(21.25)}
{(1.602\times10^{-19})(9.5\times10^{16})}}\ \mathrm{cm}
\approx4.90\times10^{-5}\ \mathrm{cm}.
\end{equation}
If the bulk is fully ionized, then $f_0\to1$ and $p_0\to N_A-N_D$, so the offset reduces to $V_T$. In the opposite limit of strong freeze-out, $p_0\to0$ and neutrality leaves $f_0\to N_D/N_A$. The offset is then $V_TN_A\ln(N_A/N_D)/(N_A-N_D)$, about $3.2\,V_T$ for the doping of the example.

\subsection*{Capacitance}

For changes slow enough that the acceptors follow, $C=dQ/d\psi_s=\varepsilon\,dE_s/d\psi_s$. Differentiating $E_s^2$ gives $2E_s\,dE_s/d\psi_s=2q(N_A-N_D)/\varepsilon$. Therefore
\begin{equation}
C=\frac{q(N_A-N_D)}{E_s}=\frac{\varepsilon}{W},
\qquad
\frac1{C^2}=\frac{2(\psi_s-V_{\rm off})}{q\varepsilon(N_A-N_D)} .
\end{equation}
The slope of $1/C^2$ against bias measures $N_A-N_D$, while conduction in the bulk depends on $p_0$. The two densities may differ severalfold without contradiction. Numerical integration of Poisson's equation for the example, with the capacitance taken from the change of charge with voltage, gives $9.50\times10^{16}\ \mathrm{cm^{-3}}$ from the slope between 5 and 20 V. The bulk hole density is $1.27\times10^{16}\ \mathrm{cm^{-3}}$.

\section{When the conclusion fails}

\textbf{Too little time.} Suppose the contact starts at flat band and the bias is applied much faster than $1/e_p$. The holes leave, but each acceptor is still in its former charge state. With $f$ frozen at $f_0$, the net density in Poisson's equation is $N_Af_0-N_D-p=p_0(1-e^{-u})$. Its integral from zero is $p_0(u-1+e^{-u})$, so the initial width is
\begin{equation}
W_{\rm frozen}=\sqrt{\frac{2\varepsilon(\psi_s-V_T)}{qp_0}}
\approx1339\ \mathrm{nm},
\end{equation}
provided the layer is thicker than this. The estimate based on $p_0$ thus describes the first moment after a fast step from flat band, which for this contact means from a forward bias of about 1.3 V. A step from zero bias starts with the acceptors in the first 120 nm or so already charged; the holes still retreat to about 1300 nm, but the initial field is about 0.49 MV/cm instead of 0.32. Where holes are absent, \eqref{kinetics} with $e_n$ neglected then gives
\begin{equation}
f(t)=1-(1-f_0)e^{-e_pt}.
\end{equation}
For a rough capture cross section of $10^{-14}\ \mathrm{cm^2}$, and without the help of the electric field discussed in the last section, the emission time $1/e_p$ is about 3 ns at 300 K, and $f$ reaches 70\% after one such time. As the acceptors charge, the region shrinks towards 490 nm. At 200 K the emission time is about 0.34 $\mu$s. For a 1 MHz signal, $2\pi\times10^6\ \mathrm{s^{-1}}$ times the emission time is then about 2, compared with 0.02 at 300 K. The acceptors then no longer follow the signal fully, as the quasi-static capacitance formula assumes. Only the acceptors in the edge respond to the signal, and they relax at the rate $e_p+c_pp$, which exceeds $e_p$. For the cross section assumed here the capacitance at 20 V is therefore lowered by only about 1\%. The error grows with slower emission: it is about 6\% for a cross section ten times smaller. If the acceptors cannot follow at all, only the free holes respond, farther from the contact; the capacitance then falls by about a quarter and the slope of $1/C^2$ underestimates $N_A-N_D$. The steady width is not affected.

\textbf{A deep level.} With no holes present, \eqref{kinetics} gives $f=e_p/(e_p+e_n)$. If $e_n=e_p/2$, one third of the acceptors stay neutral however long one waits. For a level near the valence band $e_n$ is negligible. Balancing electron emission against electron capture in equilibrium gives $e_n=4c_nN_ce^{-(E_g-E_A)/kT}$, where $c_n$ is the electron capture coefficient, $N_c$ the conduction-band density of states and $E_g$ the gap. If $c_n=c_p$ and $N_c=N_v$, then $e_n/e_p=16e^{-(E_g-2E_A)/kT}$, which for the level of the example at 300 K is less than $10^{-40}$ for any gap above 3 eV.

\textbf{Too little bending.} If $\psi_s$ is only a few $V_T$, the whole region is edge, and the exponentials dropped in \eqref{width} can matter. Equation \eqref{first} keeps them.

\section{Sensitivity and real contacts}

At fixed barrier and reverse bias, and with the other parameters held fixed, heating from 200 to 500 K raises $f_0$ from 5.5\% to 67.5\%. The steady width changes from 490.0 to 488.7 nm. By \eqref{width}, this small drift comes from $\psi_s-V_{\rm off}$, since $N_A-N_D$ and $\varepsilon$ are fixed. At 300 K, moving $E_A$ from 0.18 to 0.22 eV lowers $f_0$ from 23.9\% to 13.3\% and changes $W$ by less than 1 nm.

Aluminium in 4H-SiC is a real case of this kind: its level is many $kT$ deep at room temperature. The permittivity of 4H-SiC is anisotropic; using 10.0 instead of 9.7 widens the region to 497 nm, by 1.5\%. Uncertainty in the net doping matters more, because $W\propto(N_A-N_D)^{-1/2}$: a 10\% error in doping moves $W$ by about 5\%. The contact field is 0.29 of a rough breakdown field of 3 MV/cm, but field crowding at the rim of a real contact reduces that margin. Holes leaking over or through the barrier are estimated at about $2\times10^{-19}$ of $p_1$, far too few to neutralize the acceptors.

The field also lowers the energy needed for hole emission, by $\sqrt{qE/(\pi\varepsilon)}$ in volts (the Poole--Frenkel effect). At the contact this is 0.23 eV, more than $E_A$ itself, so the picture of an unperturbed bound level fails there. Where ionization reaches 99\%, the lowering is 0.06 eV. This is well below $E_A$, but at about $2.3\,kT$ it is enough to shorten the emission time noticeably. The calculation reached 99\% without including it. Field-assisted emission can speed the charging, but it is not needed for the acceptors to become charged: removal of the holes is sufficient. The numerical output lists the remaining values.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS (rough values for Al-doped p-type 4H-SiC)
acceptors NA = 1.00e+17 cm^-3, donors ND = 5.00e+15 cm^-3
level EA = 0.20 eV, hole mass = 1.0 m0
temperature = 300 K, permittivity = 9.7
barrier = 1.50 eV, reverse bias = 20.0 V
capture cross section = 1.0e-14 cm^2
NEUTRAL MATERIAL
VT = 0.02585 V, Nv = 2.509e+19 cm^-3
p1 = 2.739e+15 cm^-3, p0 = 1.272e+16 cm^-3
p0/p1 = 4.643, Fermi level = 0.1961 eV
charged acceptor fraction f0 = 17.72 %
STEADY DEPLETION REGION
total band bending = 21.304 V
offset Voff = 0.0506 V
NA - ND = 9.500e+16 cm^-3
width W = 489.7 nm, contact field = 0.868 MV/cm
mean charged fraction over W = 98.37 %
capacitance = 17.54 nF/cm^2
density from 1/C^2 slope, 5 to 20 V = 9.500e+16 cm^-3
EDGE: bending/VT, distance from contact nm, p cm^-3, charged %
  1  496.7  4.68e+15  36.93
  2  481.0  1.72e+15  61.41
  4  465.2  2.33e+14  92.16
  6  455.4  3.15e+13  98.86
  8  447.8  4.27e+12  99.84
bending at 50 % = 0.0397 V, at 99 % = 0.1585 V
distance from 50 % to 99 % point = 32.1 nm
ACCEPTOR CHARGE FROZEN AT f0 (mistaken steady picture)
width = 1339 nm, ratio to W = 2.734
contact field = 0.318 MV/cm
emission time = 3.13 ns
charged fraction after one emission time = 69.7 %
2 pi (1 MHz) x emission time = 0.020
TEMPERATURE: T K, f0 %, p0 cm^-3, W nm, emission time s
  200  5.53  5.32e+14  490.0  3.37e-07
  300  17.72  1.27e+16  489.7  3.13e-09
  400  43.26  3.83e+16  489.3  2.54e-10
  500  67.54  6.25e+16  488.7  5.10e-11
VARIANTS at 300 K: EA eV, mass m0, permittivity, f0 %, W nm
  0.18  1.0  9.7  23.90  489.9
  0.22  1.0  9.7  13.26  489.5
  0.20  0.7  9.7  14.48  489.8
  0.20  1.5  9.7  22.42  489.7
  0.20  1.0  10.0  17.72  497.3
NEGLECTED EFFECTS
field / rough breakdown field 3.0 MV/cm = 0.29
image-force lowering of barrier = 0.114 eV
effective lowering by tunnelling = 0.036 eV
leakage holes / p1 = 1.9e-19
degeneracy correction p0/(2^1.5 Nv) = 1.8e-04
electron/hole emission, rough gap 3.26 eV = 1.4e-47
Poole-Frenkel lowering at contact = 0.227 eV
field at 99 % point = 0.0619 MV/cm
Poole-Frenkel lowering at 99 % point = 0.061 eV
\end{verbatim}
